**Nonnegative proximity correction: convergence and noise gain**

The program minimises $|AD-b|^2/2+\lambda|D|^2/2$ over doses $D\ge0$, where $A$ is a periodic two-Gaussian blur and $b$ the target exposure. It asserts the blur weights against direct integration and the eigenvalues $s$ of $A$ against the alias sum. The projected-gradient solution is compared with an active-set solver on a small case and with a dense free-pixel solve on the full layout. Further assertions cover the error contraction, the local step limit, the condition for a feasible pedestal target and the noise bound $1/(2\sqrt\lambda)$. The output shows that least squares narrows the linewidth spread from 32.9 to 4.2 nm but leaves the lines too narrow, while the pedestal target restores 100 nm at reduced contrast. Exact inversion amplifies noise of 20 nm period about 27,300 times. The last part sizes kernel errors, shot noise, substrate heating and electron spacing for rough germanium parameters.

## Numerical verification

```python
# Result under test: electron-beam proximity correction as nonnegative least squares,
#   minimise f(D) = |A D - b|^2/2 + lam |D|^2/2  subject to D >= 0,
# is solved by D <- max(0, D - t grad f) for 0 < t < 2/L, L = 1 + lam, while exact
# inversion of A multiplies a noise mode by 1/s, s being the eigenvalue of A.
# D: relative pixel dose; b: target exposure; A: periodic blur matrix for long lines;
# alpha, beta: forward and backscatter ranges (nm); eta: backscatter energy ratio;
# h: pixel width (nm); lam: regularisation; mu: smallest Hessian eigenvalue.
import numpy as np
from scipy import constants as const
from scipy.fft import rfft, irfft, fft
from scipy.integrate import quad
from scipy.linalg import circulant, eigh
from scipy.optimize import brentq, nnls
from scipy.special import erf

alpha, beta, eta, h, N = 20.0, 2000.0, 0.8, 10.0, 2048
lam, noise_sd, unit_dose = 1e-3, 0.01, 100.0      # unit_dose in uC/cm2
period = N * h
centres = (np.arange(N) + 0.5) * h
nominal = [(1 / (1 + eta), alpha), (eta / (1 + eta), beta)]


def pixel_weight(u, terms):
    """Exposure at distance u from the centre of a long pixel stripe of unit dose."""
    return sum(0.5 * c * (erf((u + h / 2) / r) - erf((u - h / 2) / r)) for c, r in terms)


def periodic_weights(n, terms):
    u = np.arange(n) * h
    return sum(pixel_weight(u + m * n * h, terms) for m in range(-4, 5))


def gradient_steps(start, target, eig, reg, step, max_iter, tol=0.0):
    """Projected-gradient iteration; returns the dose and the number of steps."""
    n = len(target)
    hess = eig**2 + reg
    rhs = irfft(eig * rfft(target), n)
    dose = start.copy()
    for k in range(1, max_iter + 1):
        new = np.maximum(dose - step * (irfft(hess * rfft(dose), n) - rhs), 0.0)
        change = np.linalg.norm(new - dose)
        dose = new
        if change < tol:
            break
    return dose, k


def exposure_at(x, dose, terms):
    return sum(np.dot(dose, pixel_weight(x - centres + m * period, terms))
               for m in (-1, 0, 1))


def linewidth(middle, dose, terms=nominal):
    """Width at exposure 1/2 of the line centred at 'middle'."""
    g = lambda x: exposure_at(x, dose, terms) - 0.5
    return brentq(g, middle, middle + 100) - brentq(g, middle - 100, middle)


def rms(v):
    return np.sqrt(np.mean(np.asarray(v)**2))


# --- blur weights against direct integration of the two-dimensional spread function
def spread(r2):
    return (np.exp(-r2 / alpha**2) / alpha**2
            + eta * np.exp(-r2 / beta**2) / beta**2) / (np.pi * (1 + eta))


nodes, gl_w = np.polynomial.legendre.leggauss(10)
y = np.arange(-14000.0, 14001.0, 1.0)
for u in (0.0, 20.0, 1000.0):
    xs = u + nodes * h / 2
    direct = np.sum(gl_w * h / 2 * np.array([spread(x * x + y * y).sum() for x in xs]))
    assert abs(direct / pixel_weight(u, nominal) - 1) < 1e-7

weights = periodic_weights(N, nominal)
assert weights.min() > 0 and abs(weights.sum() - 1) < 1e-12
s = rfft(weights).real
s_full = fft(weights).real
q = 2 * np.pi * np.arange(N // 2 + 1) / period
s_formula = np.zeros_like(q)
for m in range(-4, 5):
    Q = q + 2 * np.pi * m / h
    s_formula += np.sinc(Q * h / (2 * np.pi)) * (
        np.exp(-(alpha * Q)**2 / 4) + eta * np.exp(-(beta * Q)**2 / 4)) / (1 + eta)
assert np.max(np.abs(s / s_formula - 1)) < 1e-7 and s.min() > 0
nyquist_gain = np.pi / 4 * (1 + eta) * np.exp((np.pi * alpha / h)**2 / 4)
assert abs(nyquist_gain * s[-1] - 1) < 1e-6
A = circulant(weights)
assert abs(np.linalg.norm(A @ np.ones(N)) / np.sqrt(N) - 1) < 1e-12
assert s.max() < 1 + 1e-12

# --- layout: grating of 31 lines and one isolated line; target is the forward blur
design = np.zeros(N)
for k in range(31):
    design[(centres > 2000 + 200 * k) & (centres < 2100 + 200 * k)] = 1
design[(centres > 14000) & (centres < 14100)] = 1
places = {"grating middle": 5050.0, "grating end": 2050.0, "isolated": 14050.0}
s_forward = rfft(periodic_weights(N, [(1.0, alpha)])).real
target = irfft(s_forward * rfft(design), N)

# --- small problem: projected gradient against an active-set solver
n_small = 120
small_terms = [(1 / (1 + eta), alpha), (eta / (1 + eta), 200.0)]
w_small = periodic_weights(n_small, small_terms)
e_small = rfft(w_small).real
b_small = np.zeros(n_small)
b_small[20:30] = b_small[40:50] = b_small[60:90] = 1
stack = np.vstack([circulant(w_small), np.sqrt(lam) * np.eye(n_small)])
reference = nnls(stack, np.concatenate([b_small, np.zeros(n_small)]))[0]
small, _ = gradient_steps(np.zeros(n_small), b_small, e_small, lam,
                          1.9 / (1 + lam), 40000, 1e-12)
assert np.sum(reference == 0) > 10
assert np.max(np.abs(small - reference)) < 1e-6

# --- full problem, checked by a dense solve on the free pixels
L, mu = 1 + lam, s.min()**2 + lam
step = 2 / (L + mu)
rho = (L - mu) / (L + mu)
dose_ls, n_iter = gradient_steps(np.zeros(N), target, s, lam, step, 40000, 1e-11)
free = dose_ls > 0
A_free = A[:, free]
H_free = A_free.T @ A_free + lam * np.eye(free.sum())
best = np.zeros(N)
best[free] = np.linalg.solve(H_free, A_free.T @ target)
grad = A.T @ (A @ best - target) + lam * best
assert best.min() > -1e-7 and grad.min() > -1e-7
assert np.max(np.abs(best - dose_ls)) < 1e-6
best = np.maximum(best, 0)

# contraction of the error at every step, for two admissible steps
for t in (step, 1.9 / L):
    factor = max(abs(1 - t * mu), abs(1 - t * L))
    d = np.zeros(N)
    err = np.linalg.norm(d - best)
    for _ in range(300):
        d, _k = gradient_steps(d, target, s, lam, t, 1)
        new_err = np.linalg.norm(d - best)
        assert new_err <= factor * err + 1e-7
        err = new_err

# local stability limit with active constraints, and sharpness for a positive minimiser
nf = int(free.sum())
top_val, top_vec = eigh(H_free, subset_by_index=[nf - 1, nf - 1])
L_free = top_val[0]
kick = np.zeros(N)
kick[free] = 1e-5 * top_vec[:, 0]
growth = {}
for f in (0.95, 1.05):
    d, _ = gradient_steps(np.maximum(best + kick, 0), target, s, lam, f * 2 / L_free, 100)
    growth[f] = np.linalg.norm(d - best) / np.linalg.norm(kick)
assert growth[0.95] < 0.1 and growth[1.05] > 100 and L_free < L
flat = np.full(N, 1 / L)
for f, grows in ((0.95, False), (1.05, True)):
    d, _ = gradient_steps(flat + 1e-6, np.ones(N), s, lam, f * 2 / L, 60)
    assert (np.max(np.abs(d - flat)) > 1e-5) == grows

# --- feasible target with a pedestal
inverse0 = irfft(rfft(target) / s, N)
m_neg = -inverse0.min()
pedestal = m_neg / (1 + 2 * m_neg)


def pedestal_dose(c):
    return np.linalg.solve(A, c + (1 - 2 * c) * target)


dose_ped = pedestal_dose(pedestal)
assert m_neg > 0 and abs(dose_ped.min()) < 1e-8
assert pedestal_dose(0.99 * pedestal).min() < -1e-4
assert pedestal_dose(1.01 * pedestal).min() > 1e-4
dose_ped = np.maximum(dose_ped, 0)
dose_uni = (1 + eta) * design
widths = {name: [linewidth(x, d) for x in places.values()] for name, d in
          (("uniform", dose_uni), ("least squares", dose_ls), ("pedestal", dose_ped))}
assert np.max(np.abs(np.array(widths["pedestal"]) - 100)) < 0.05

# --- noise: exact inversion against the constrained solution
rng = np.random.default_rng(7)
noise = noise_sd * rng.standard_normal((200, N))
inverse_noise = irfft(rfft(noise, axis=1) / s, N, axis=1)
rms_gain = rms(1 / s_full)
assert abs(rms(inverse_noise) / (noise_sd * rms_gain) - 1) < 0.06
dense = np.linalg.solve(A, noise[0])
assert np.linalg.norm(dense - inverse_noise[0]) < 1e-6 * np.linalg.norm(dense)
dose_noisy, _ = gradient_steps(dose_ls, target + noise[0], s, lam, step, 40000, 1e-9)
shift = np.linalg.norm(dose_noisy - dose_ls)
bound_gain = 1 / (2 * np.sqrt(lam))
assert shift <= bound_gain * np.linalg.norm(noise[0])
damped = s / (s**2 + lam)
assert 0.99 * bound_gain < damped.max() <= bound_gain * (1 + 1e-12)
clipped = np.maximum(inverse0 + inverse_noise[0], 0)
err_clip = rms(A @ clipped - target)
err_ls, err_noisy = rms(A @ dose_ls - target), rms(A @ dose_noisy - target)
assert err_clip > 10 * err_noisy

# --- neglected effects
base = widths["least squares"][0]
fwd, back = nominal
changes = {
    "eta +10%": [fwd, (1.1 * back[0], beta)],
    "alpha +10%": [(fwd[0], 1.1 * alpha), back],
    "added mid-range term": [fwd, back, (0.1 * fwd[0], 200.0)]}
cd_change = {k: linewidth(places["grating middle"], dose_ls, t) - base
             for k, t in changes.items()}

electrons = unit_dose * 1e-6 / const.e / 1e14      # per nm2 at relative dose 1
shot_sd = np.sqrt((1 + eta) / (2 * electrons * 2 * np.pi * alpha**2 * (1 + eta)**2))
cell = 5.0
gx, gy = np.meshgrid(np.arange(2.5, 100, cell), np.arange(-77.5, 78, cell))
kernel = spread(gx**2 + gy**2).ravel()
counts = rng.poisson(electrons * (1 + eta) * cell**2, size=(4000, kernel.size))
shot_mc = np.std(counts @ kernel / electrons)
assert abs(shot_mc / shot_sd - 1) < 0.06
edge_slope = (exposure_at(14001.0, dose_uni, nominal)
              - exposure_at(13999.0, dose_uni, nominal)) / 2
assert abs(edge_slope * alpha * np.sqrt(np.pi) - 1) < 0.01

energy_keV, current, kappa = 30.0, 1e-9, 60.0      # keV, A, W/(m K) (rough, Ge)
ge_A, ge_Z, ge_rho = 72.63, 32, 5.32               # g/mol, atomic number, g/cm3
ge_range = 27.6 * ge_A * energy_keV**1.67 / (ge_Z**0.89 * ge_rho)   # nm, empirical
assert 0.2 < beta / ge_range < 0.7
power = energy_keV * 1e3 * current
heating = power / (2 * np.sqrt(np.pi) * kappa * beta * 1e-9)
b_m = beta * 1e-9
heat_int = quad(lambda v: np.exp(-v * v), 0, 10)[0] * b_m * power / (np.pi * b_m**2 * kappa)
assert abs(heat_int / heating - 1) < 1e-8
gamma = 1 + energy_keV * 1e3 * const.e / (const.m_e * const.c**2)
spacing = const.c * np.sqrt(1 - gamma**-2) * const.e / current * 1e3    # mm

# --- printed numbers
print(f"alpha, beta, pixel h, period (nm): {alpha:.0f}, {beta:.0f}, {h:.0f}, {period:.0f}")
print(f"eta, lambda, target noise sd: {eta}, {lam}, {noise_sd}")
print(f"unit dose (uC/cm2): {unit_dose:.0f}; pixels: {N}")
print(f"Ge, {energy_keV:.0f} keV: empirical range (nm) {ge_range:.0f}, "
      f"beta/range {beta / ge_range:.2f}")
print(f"largest, smallest eigenvalue of A: {s.max():.6f}, {s.min():.4e}")
print(f"L, mu: {L:.6f}, {mu:.6e}; safe step limit 2/L: {2 / L:.4f}")
print(f"step used: {step:.5f}; contraction factor: {rho:.6f}")
print(f"steps to change < 1e-11 (norm of relative dose): {n_iter}")
print(f"steps per decade by bound, lambda as above: {np.log(10) / -np.log(rho):.0f}")
mu0 = s.min()**2
print(f"steps per decade by bound, lambda = 0: {np.log(10) * (1 + mu0) / (2 * mu0):.2e}")
print(f"free pixels: {nf}; L_F: {L_free:.4f}; local limit 2/L_F: {2 / L_free:.4f}")
print(f"kick growth in 100 steps at 0.95, 1.05 of local limit: "
      f"{growth[0.95]:.1e}, {growth[1.05]:.1e}")
print("linewidths (nm), design 100: grating middle, grating end, isolated")
for name, w in widths.items():
    print(f"  {name}: " + ", ".join(f"{v:.2f}" for v in w))
print("exposure at line centre and gap centre, grating middle; isolated line centre")
for name, d in (("uniform", dose_uni), ("least squares", dose_ls), ("pedestal", dose_ped)):
    print(f"  {name}: " + ", ".join(f"{exposure_at(x, d, nominal):.3f}"
                                    for x in (5050.0, 5150.0, 14050.0)))
print("least-squares pixel doses across the line (uC/cm2)")
for name, x in (("grating middle", 5000), ("isolated", 14000)):
    j = int(x / h)
    print(f"  {name}: " + " ".join(f"{v * unit_dose:.0f}" for v in dose_ls[j:j + 10]))
print(f"least-squares dose share outside design: "
      f"{dose_ls[design == 0].sum() / dose_ls.sum():.4f}")
print(f"most negative exact dose (uC/cm2): {-m_neg * unit_dose:.2f}")
print(f"pedestal c: {pedestal:.4f}; contrast factor 1-2c: {1 - 2 * pedestal:.4f}")
print("field-mean dose (uC/cm2), uniform, least squares, pedestal: " + ", ".join(
    f"{d.mean() * unit_dose:.2f}" for d in (dose_uni, dose_ls, dose_ped)))
print("noise period (nm): exact gain 1/s, damped gain s/(s^2+lambda)")
for k in (20, 256, 512, 1024):
    print(f"  {period / k:.0f}: {1 / s[k]:.4g}, {damped[k]:.4g}")
print(f"rms white-noise gain, exact inverse: {rms_gain:.1f}")
print(f"rms dose noise (uC/cm2), exact: predicted {noise_sd * rms_gain * unit_dose:.0f}, "
      f"sampled {rms(inverse_noise) * unit_dose:.0f}")
print(f"rms dose change (uC/cm2), constrained: {shift / np.sqrt(N) * unit_dose:.2f}, "
      f"bound {bound_gain * rms(noise[0]) * unit_dose:.2f}")
print(f"constrained gain bound 1/(2 sqrt(lambda)): {bound_gain:.2f}")
print(f"rms exposure error: constrained clean {err_ls:.4f}, constrained noisy "
      f"{err_noisy:.4f}, clipped inverse {err_clip:.3f}")
print("neglected: change of grating-middle linewidth (nm), least-squares dose, kernel not rescaled to unit integral")
for name, v in cd_change.items():
    print(f"  {name}: {v:+.2f}")
print("  (mid-range term: 0.1 of forward energy, range 200 nm)")
print(f"electrons per nm2 at unit dose: {electrons:.3f}")
print(f"shot noise at isolated edge, if each electron deposits the mean spread: exposure sd {shot_sd:.5f} (sampled {shot_mc:.5f}), "
      f"edge shift {shot_sd / edge_slope:.3f} nm")
print(f"static-beam heating of Ge at {current * 1e9:.0f} nA (K): {heating:.3f}")
print(f"mean electron spacing in beam (mm): {spacing:.1f}")
print("OK")
```

It prints:

```
alpha, beta, pixel h, period (nm): 20, 2000, 10, 20480
eta, lambda, target noise sd: 0.8, 0.001, 0.01
unit dose (uC/cm2): 100; pixels: 2048
Ge, 30 keV: empirical range (nm) 5050, beta/range 0.40
largest, smallest eigenvalue of A: 1.000000, 3.6587e-05
L, mu: 1.001000, 1.000001e-03; safe step limit 2/L: 1.9980
step used: 1.99601; contraction factor: 0.998004
steps to change < 1e-11 (norm of relative dose): 9832
steps per decade by bound, lambda as above: 1152
steps per decade by bound, lambda = 0: 8.60e+08
free pixels: 258; L_F: 0.4808; local limit 2/L_F: 4.1600
kick growth in 100 steps at 0.95, 1.05 of local limit: 2.7e-05, 1.4e+04
linewidths (nm), design 100: grating middle, grating end, isolated
  uniform: 134.48, 115.76, 101.60
  least squares: 94.62, 94.25, 98.44
  pedestal: 100.00, 100.00, 100.00
exposure at line centre and gap centre, grating middle; isolated line centre
  uniform: 1.388, 0.389, 1.022
  least squares: 0.938, 0.248, 0.984
  pedestal: 0.776, 0.224, 0.776
least-squares pixel doses across the line (uC/cm2)
  grating middle: 0 131 210 88 127 127 88 210 131 0
  isolated: 140 201 172 163 179 179 163 172 201 140
least-squares dose share outside design: 0.0000
most negative exact dose (uC/cm2): -40.51
pedestal c: 0.2238; contrast factor 1-2c: 0.5524
field-mean dose (uC/cm2), uniform, least squares, pedestal: 28.12, 18.80, 31.01
noise period (nm): exact gain 1/s, damped gain s/(s^2+lambda)
  1024: 1.807, 1.801
  80: 3.423, 3.383
  40: 23.58, 15.15
  20: 2.733e+04, 0.03659
rms white-noise gain, exact inverse: 6133.7
rms dose noise (uC/cm2), exact: predicted 6134, sampled 6157
rms dose change (uC/cm2), constrained: 2.57, bound 15.58
constrained gain bound 1/(2 sqrt(lambda)): 15.81
rms exposure error: constrained clean 0.0769, constrained noisy 0.0770, clipped inverse 25.396
neglected: change of grating-middle linewidth (nm), least-squares dose, kernel not rescaled to unit integral
  eta +10%: +2.41
  alpha +10%: +1.47
  added mid-range term: +3.03
  (mid-range term: 0.1 of forward energy, range 200 nm)
electrons per nm2 at unit dose: 6.242
shot noise at isolated edge, if each electron deposits the mean spread: exposure sd 0.00421 (sampled 0.00420), edge shift 0.149 nm
static-beam heating of Ge at 1 nA (K): 0.071
mean electron spacing in beam (mm): 15.8
OK
```
